\section*{Why Bridging Pores Lower the Weibull Slope of Low-k Dielectric Breakdown}

\section{What a straight Weibull line can hide}

Suppose that the insulator between copper lines is stressed until 63.2\% of the test devices have failed, and that the local slope of the failure plot is then extended to a failed fraction of 100 ppm. For the porous film computed below, in which defects form at a rate that does not depend on the local field, this straight line predicts a lifetime about 1700 times too long. The pores have lowered the slope, and they have also made it depend on the failed fraction.

Let $F(t)$ be the fraction of devices failed by time $t$. The local Weibull slope is
\begin{equation}
\beta=\frac{d\ln H}{d\ln t},\qquad H=-\ln(1-F).
\label{eq:def}
\end{equation}
If $\beta$ is constant, $H=(t/t_{63})^\beta$, where $t_{63}$ is the time at which $H=1$, or $F=63.2\%$. The ratio of the times for 90\% and 10\% failure is then $[\ln 10/\ln(10/9)]^{1/\beta}$, so a smaller slope means broader lifetimes.

A pore can act in two opposite ways. If its walls conduct from the start, it bridges part of the gap. If it never conducts, it blocks any path through it. Porosity alone does not tell which happens.

\section{One column: the contribution of each missing defect}

Divide the gap into $N$ cells in series. A solid cell becomes defective, and then conducts, with probability
\begin{equation}
q(t)=(t/\tau)^\alpha,\qquad 0<t<\tau,
\label{eq:q}
\end{equation}
independently of the others. Here $\tau$ sets the time scale and $\alpha$ is the growth exponent of the defects. A column breaks when all its cells conduct.

If a column has $k$ solid cells and $N-k$ bridging pores, it needs $k$ generated defects and breaks with probability $q^k$. For $M$ such columns, independent of one another, survival requires that none is broken:
\begin{equation}
1-F=(1-q^k)^M,\qquad H=-M\ln(1-q^k)\simeq Mq^k .
\end{equation}
The last form holds for $q^k\ll1$. Since $d\ln q/d\ln t=\alpha$,
\begin{equation}
\beta=\alpha k .
\label{eq:fixed}
\end{equation}
This is the simple proportionality: a path needing half as many defects gives half the slope. It requires all columns that matter to have the same $k$.

\section{Random pores: breakdown selects the weak columns}

Now let each cell be a bridging pore with probability $b$, a blocking pore with probability $c$, or solid with probability $s=1-b-c$. A cell conducts with probability
\begin{equation}
f=b+sq,
\label{eq:f}
\end{equation}
and a column with probability $f^N$. Devices containing a column of $N$ bridging pores are shorted at $t=0$ and are removed before the test. Survival to $t$ implies survival at zero, so the survival probability of the remaining devices is a ratio:
\begin{equation}
1-F=\left(\frac{1-f^N}{1-b^N}\right)^M .
\end{equation}
Taking the logarithm and using $f^N\ll1$ gives
\begin{equation}
H\simeq M(f^N-b^N).
\label{eq:H}
\end{equation}

From Eqs.~(\ref{eq:q}) and (\ref{eq:f}), $df/d\ln t=\alpha sq=\alpha(f-b)$. Therefore
\begin{align}
\beta&=\frac{1}{f^N-b^N}\,Nf^{N-1}\,\alpha(f-b)\nonumber\\
&=\alpha N\,\frac{1-b/f}{1-(b/f)^N},
\label{eq:beta}
\end{align}
where numerator and denominator were divided by $f^N$.

The meaning appears when $f^N$ is expanded in the number of solid cells:
\begin{equation}
f^N-b^N=\sum_{k=1}^{N}w_k,\qquad
w_k=\binom Nk b^{N-k}(sq)^k .
\label{eq:w}
\end{equation}
Each $w_k$ is the probability that a column has $k$ solid cells, no blocker, and is broken. Because $dw_k/d\ln t=\alpha k w_k$,
\begin{equation}
\beta=\alpha\,\frac{\sum_{k\ge1}k\,w_k}{\sum_{k\ge1}w_k}=\alpha\langle k\rangle .
\label{eq:mean}
\end{equation}
The average runs over broken columns, not over all columns. Breakdown favours columns with few solid cells, so $\langle k\rangle$ is not the solid fraction times $N$.

\subsection{Blocking pores alone}

For $b=0$, Eq.~(\ref{eq:beta}) gives $\beta=\alpha N$ whatever the value of $c$. A column containing a blocker never breaks, and each column that does break still needs $N$ defects. Blocking pores delay failure without broadening it in this model. More generally, Eq.~(\ref{eq:H}) fixes $f$ once $F$, $M$, $N$ and $b$ are given. At a fixed failed fraction $c$ therefore drops out of the slope, although it changes the time through $q=(f-b)/s$.

\subsection{The early tail}

For $b>0$ and $t\to0$, write $f=b(1+\epsilon)$ with $\epsilon\ll1$. Then $1-b/f\simeq\epsilon$ and $1-(b/f)^N\simeq N\epsilon$, so
\begin{equation}
\beta\to\alpha .
\end{equation}
The earliest failures come from columns that lack a single defect. The population therefore does not follow one Weibull line.

\section{Winding paths: counting essential defects}

Real paths may step sideways. Take one fixed pore map, not shorted at $t=0$, and call a generated defect essential if removing it would restore insulation. Give each solid cell $i$ its own defect probability $q_i$ for the moment. Splitting $F$ by the state of cell $i$,
\begin{equation}
F=q_iF_i^{(1)}+(1-q_i)F_i^{(0)},\qquad
\frac{\partial F}{\partial q_i}=F_i^{(1)}-F_i^{(0)},
\end{equation}
where the superscripts mean cell $i$ defective or intact. Adding a defect cannot repair the device, so this difference is the probability that the other cells leave the outcome to cell $i$. That event is independent of cell $i$ itself. Multiplication by $q_i$ thus gives the probability that cell $i$ is defective and essential. Setting all $q_i=q$ and summing,
\begin{equation}
q\frac{dF}{dq}=F\,\langle n_{\rm ess}\rangle,\qquad
\frac{d\ln F}{d\ln t}=\alpha\langle n_{\rm ess}\rangle ,
\label{eq:ess}
\end{equation}
with the average taken over broken states. Since $dH/dF=1/(1-F)$, the Weibull slope is
\begin{equation}
\beta=\alpha\langle n_{\rm ess}\rangle\,\frac{F}{(1-F)H}.
\end{equation}
The last factor tends to one for small $F$. For a large device made of $M$ identical independent blocks, $H_{\rm device}=MH_{\rm block}$. The device has the slope of the block, and the small-$F$ form applies if $F_{\rm block}$ is small.

As $q\to0$, $F$ is dominated by states with the fewest defects, $F\propto q^{k_{\min}}$. Hence $\beta\to\alpha k_{\min}$, where $k_{\min}$ is the smallest number of solid cells on any path free of blocking pores.

A sheet of four layers and three columns, with sideways contacts, shows the effect. Summing over all its defect states with $\alpha=0.5$ gives:
\begin{center}
\begin{tabular}{lccc}
pore map & $k_{\min}$ & $\beta$ ($q=10^{-5}$) & $\beta$ ($q=0.2$)\\
none & 4 & 2.00 & 2.10\\
two in one column & 2 & 1.00 & 1.20\\
crooked chain & 1 & 0.50 & 0.68
\end{tabular}
\end{center}
The two pores of the second map fill the middle layers of an edge column. In the third map, pores fill layers 1 and 2 of one column and layers 2 and 3 of its neighbour. Every straight column there needs at least two defects, but the path that changes column in layer 2 needs one. It is this path that sets the early slope.

\section{A porous film between narrow lines}

Take a spacing of 10 nm, cells of 2 nm, a facing length of 1 mm and a line height of 20 nm. Then $N=5$ and
\begin{equation}
M=\frac{10^6}{2}\times\frac{20}{2}=5\times10^6 .
\end{equation}
Let the porosity be 0.20, with one pore in ten bridging, so that $b=0.02$, $c=0.18$ and $s=0.80$. Choose $\alpha=0.5$, and let $\tau$ be the same in every solid cell, although conducting pores change the local field. The last section but one shows what this leaves out.

The expected number of initially shorted columns is $Mb^5=0.016$, which removes 1.6\% of the devices. If all pores were bridging, it would be $M(0.20)^5=1600$, and practically every device would be shorted. Within this model, an insulating film of this porosity must therefore have mostly non-bridging pores.

At 63.2\% failure $H=1$, and Eq.~(\ref{eq:H}) gives
\begin{align}
f&=(1/M+b^5)^{1/5}=0.0459, & b/f&=0.436,\nonumber\\
q&=\frac{f-b}{s}=0.0323, &
\beta&=2.5\,\frac{1-0.436}{1-0.436^5}=1.43 .
\end{align}
The dense film has $\beta=\alpha N=2.5$. Multiplying this by the solid fraction would give 2.0, which misses the selection of weak columns. From Eq.~(\ref{eq:w}), the broken columns with $k=1,\dots,5$ have shares 0.10, 0.27, 0.35, 0.22 and 0.06. Their mean, before rounding the shares, is $\langle k\rangle=2.865$, and $0.5\times2.865=1.43$.

The dense film reaches $H=1$ at $q=M^{-1/5}=0.0457$. With $\tau$ held fixed, $t\propto q^{1/\alpha}=q^2$, so
\begin{equation}
\frac{t_{63}^{\rm porous}}{t_{63}^{\rm dense}}
=\left(\frac{0.0323}{0.0457}\right)^2=0.50 .
\end{equation}
If all pores were blocking, the ratio would be $1/0.80^2=1.56$ and the slope would remain 2.5. The time $t_{63}$ thus changes only moderately, but the spread grows strongly: the ratio of the 90\% and 10\% lifetimes is 11.65 in the porous film and 3.43 in the dense one.

The porous slope falls to 0.96 at 10\% failed, 0.60 at 1\% and 0.50 at 100 ppm. The last value is $\alpha$, the single-defect limit. A device contains on average $MNb^4s=3.2$ columns that need one defect. At 100 ppm, $H=10^{-4}\simeq3.2\,q$, so $q\simeq3.1\times10^{-5}$ and
\begin{equation}
\frac{t_{100\,\rm ppm}}{t_{63}}\simeq
\left(\frac{3.1\times10^{-5}}{0.0323}\right)^2\simeq9\times10^{-7}.
\end{equation}
The straight line with slope 1.43 gives $(10^{-4})^{1/1.43}=1.6\times10^{-3}$ instead; this is the factor of about 1700 quoted at the start. The tail value assumes that Eq.~(\ref{eq:q}) holds down to a millionth of $t_{63}$, with the same $\tau$ in every solid cell. It shows how large the error can be in this model and is not a lifetime to design with.

\section{Weighing what was left out}

All slopes in this section are at 63.2\% failed, to be compared with 1.43 for the porous film and 2.5 for the dense one.

\paragraph{Sidesteps.} A path with one sidestep has $N+1$ cells. Away from the top and bottom of the line, it can step to four neighbours in any of the $N-2$ interior layers; a sidestep in an end layer is redundant, because the cell already there touches the electrode. To first order $f^N$ becomes $f^N[1+4(N-2)f]$, and $b^N$ changes likewise. The correction $12f=0.55$ is not small, so this is an estimate. To this order the dense slope rises to 2.67 and the porous slope stays at 1.43. In the porous film two changes oppose each other: longer paths need more defects, but the same $F$ is reached at a smaller $f$, closer to $b$.

\paragraph{Clustering.} Keep $b=0.02$, but let the cell after a bridging pore be bridging with probability 0.04. The chance of a fully bridged column becomes $0.02\times0.04^4$. Multiplying two-state transition matrices along the column gives a slope of 0.96, and 23\% of devices are shorted initially. Even weak clustering thus lowers the slope markedly.

\paragraph{Field crowding.} A conducting pore carries no voltage, so at fixed voltage the solid cells of its column carry more. Let $\tau\propto e^{-\gamma E}$ with an assumed $\gamma=4$ cm/MV, where $E$ is the voltage divided by the spacing, and use in each cell its own mean field. In a column with $k$ solid cells these fields add up to $NE$. Since $q\propto\tau^{-\alpha}$, the product of the $k$ defect probabilities grows by $e^{\alpha\gamma E(N-k)}$. For $k=1$ the single solid cell bears $5E$, and at 1 MV/cm the factor is $e^8\simeq3000$. The 3.2 columns that need one defect then bring $H$ to 1 at $q\simeq1/(3.2\times3000)\simeq10^{-4}$, where all other columns together add only about 0.1\%. The slope is therefore 0.50 already at 63.2\% failed, and $t_{63}$ is shorter by a factor of about $(0.0323/10^{-4})^2\simeq10^5$. The plot is then nearly straight from 63.2\% down to the early tail, and the factor of 1700 disappears. The numerical values of the example require $\alpha\gamma E(N-1)\ll1$, that is, defect generation that hardly responds to the field. When this product is one, the slope at 63.2\% failed has fallen to 1.17, but the straight line still overestimates the 100 ppm lifetime by a factor of about 1900. When it is four, the slope is 0.57 and the factor about 8. At 4 MV/cm the single cell would bear 20 MV/cm, more than ordinary insulators withstand, and such columns would break as soon as the stress is applied. Generated defects crowd the field too, which independent cells cannot describe.

\paragraph{Spacing variation.} At fixed voltage, a small spacing error $\delta x$ changes the field to first order by $-E\,\delta x/x$ and hence $\ln t$ by $\gamma E\,\delta x/x$. A device-to-device standard deviation of 0.5 nm gives a spread in $\ln t$ of $4\times1\times0.05=0.2$ at 1 MV/cm and 0.8 at 4 MV/cm. Averaging the survival of a dense film numerically over a Gaussian spread, with $N$ held fixed, lowers its slope from 2.5 to 2.23 and 1.11 respectively. At the higher field, spacing variation without any pore gives a lower slope than the 1.43 of the example. A low slope is therefore no proof of a pore mechanism. Field crowding at pores also lowers the slope as the field rises from low values to about 1 MV/cm, where the slope reaches its floor $\alpha$. Over that range, a slope that falls with field does not by itself tell the two effects apart.

\paragraph{An empty pore.} For an electron 4 eV below the barrier top, the tunnelling probability across a wide gap $a$ falls as $e^{-2\kappa a}$, with $\kappa=\sqrt{2m_e\phi}/\hbar$ and $\phi=4$ eV. For $a=2$ nm the exponent is 41 and the factor about $2\times10^{-18}$. A bare void is not a bridge by this route. The mechanism needs some other conducting route, such as states on the pore wall, and $b$ counts the pores that have one.

\section{How the model stands beside real films}

The geometry of the example resembles that of a porous organosilicate film between closely spaced copper lines, where porosities of some tens of percent, pores of one to a few nanometres and operating fields near 1 MV/cm are rough typical figures. At such fields the crowding estimated above is strong, so the slope of 1.43 and the factor of 1700 should not be carried over to these films. The spacing is at the narrow end, and 1 mm is short compared with the total wiring of a chip. A longer line raises $M$; at a fixed failed fraction this lowers $f$ towards $b$, and the porous slope falls further. The initial shorts also multiply: with $b=0.02$, a line of 1 m would have 16 shorted columns on average and almost no device would be left to test, so long wiring needs a much smaller $b$. The values of $b$, $\alpha$ and the cell size are choices, not measurements. Real devices break the assumptions of independent pores and uniform spacing. For the strengths assumed above, the first moves the porous slope from 1.43 to 0.96, and the second moves even a dense film from 2.5 to 1.11 at 4 MV/cm. The firmer result is the relation between slope and essential defects, for independently generated defects that follow Eq.~(\ref{eq:q}); the numerical slope of a given film depends on how its pores conduct and cluster.
